# Lindhard's scattering function and the nuclear stopping power of ions, part 2

An ion (charge number $Z_1$, mass $M_1$, energy $E$, speed $v$) meets an atom at rest ($Z_2$, $M_2$) in a classical, elastic, binary collision. We seek the nuclear stopping cross section $S_n$, the energy transfer $T$ summed over beam area, and ask how well a one-variable scattering law gives it.

The potential is $V(r)=\frac{Z_1Z_2e^2}{r}\,\varphi(R)$, with $R=r/a$ and screening length $a$; $e^2$ stands for $e^2/(4\pi\varepsilon_0)$. With impact parameter $b$ and centre-of-mass angle $\theta$,

$$\xi=\frac ba,\quad E_c=\frac{M_2}{M_1+M_2}E,\quad \varepsilon=\frac{aE_c}{Z_1Z_2e^2},\quad x=\varepsilon\sin\frac\theta2,$$

$$T=T_m\sin^2\frac\theta2,\qquad T_m=\frac{4M_1M_2}{(M_1+M_2)^2}E .\tag{1}$$

$$S_n=K s_n(\varepsilon),\qquad K=\frac{4\pi aZ_1Z_2e^2M_1}{M_1+M_2},\tag{2}$$

For true ("full") orbits,

$$s_n(\varepsilon)=\varepsilon\int_0^\infty\sin^2\frac{\theta(\xi,\varepsilon)}2\,d(\xi^2).\tag{3}$$

For weak deflection, the impulse formula on the straight path $r=\sqrt{b^2+z^2}$ is

$$\theta=-\frac1{2E_c}\,\frac d{db}\int_{-\infty}^\infty V\!\left(\sqrt{b^2+z^2}\right)dz .\tag{9}$$

The universal screening function is $\varphi(R)=\sum_ic_ie^{-d_iR}$, with $c_i$ = 0.18175, 0.50986, 0.28022, 0.028171 and $d_i$ = 3.19980, 0.94229, 0.40290, 0.20162. Each exponential gives $\int_{-\infty}^\infty\frac{e^{-d_ir/a}}r\,dz=2K_0(d_i\xi)$, where $K_0$ and $K_1$ are modified Bessel functions, and so

$$\varepsilon\theta=g(\xi),\qquad g(\xi)=\sum_ic_id_iK_1(d_i\xi).\tag{10}$$

The one-variable (scaled) law assumes, at all angles,

$$x=\varepsilon\sin\frac\theta2=\tfrac12g(\xi).\tag{11}$$

Then $d\sigma=\pi a^2|d(\xi^2)|=\pi a^2f(x)\,dx/x^2$, with

$$f(x)=-\frac{g(\xi)^2\,\xi}{g'(\xi)}\qquad\text{at}\quad g(\xi)=2x .\tag{12}$$

Impact parameters with $g(\xi)>2\varepsilon$ are left out. For bare Coulomb scattering $f=1/(2x)$ is exact at every angle, because the scaled and true $\xi^2$ differ only by a constant at fixed energy. Under the one-variable law, $s_n$ is the average of $f$:

$$\boxed{\,s_n(\varepsilon)=\frac1\varepsilon\int_0^\varepsilon f(x)\,dx\,}\tag{13}$$

$$f(\varepsilon)=\frac{d}{d\varepsilon}\left[\varepsilon s_n(\varepsilon)\right].\tag{14}$$

$$\frac{d\ln s_n}{d\ln\varepsilon}=\frac{f(\varepsilon)}{s_n(\varepsilon)}-1 .\tag{15}$$

### A limit without a length scale

Consider $V\propto r^{-n}$ with $n>1$. The impulse formula gives $g\propto\xi^{-n}$, since the integral over $z$ raises the power of length by one and the derivative lowers it again. Thus $g'=-ng/\xi$ and

$$f=\frac{g\xi^2}{n}\propto x^{1-2/n},\qquad
s_n=\frac{f(\varepsilon)}{2-2/n}.$$

The second result is the average of a power. It diverges as $n\to1$, in agreement with the Coulomb case.

True orbits give the same energy dependence. With $V/E_c$ proportional to $\varepsilon^{-1}R^{-n}$, all lengths can be measured in units of $\varepsilon^{-1/n}$. Then $\theta$ depends on $\xi\varepsilon^{1/n}$ alone, and $s_n\propto\varepsilon\cdot\varepsilon^{-2/n}$. In $s_n$ the extrapolation can therefore get only the constant wrong, though the angular distribution may be wrong too.

For $n=2$, choose $\varphi=1/R$ as a model without the usual behaviour at the nucleus. Then $V=Z_1Z_2e^2a/r^2$. The integral $\int dz/(b^2+z^2)=\pi/b$ gives $g=\pi/(2\xi^2)$, hence $f=g\xi^2/2=\pi/4$. Its average is also $\pi/4=0.7854$ at every energy. True orbits were tested at $\varepsilon=0.1$ and $\varepsilon=10$; the two values of $s_n$ agree within one part in a thousand, and the value at $\varepsilon=10$ is 0.7952. The energy dependence survives, and the scaled constant is about 1% too low. Such close agreement is not general: the constant is about 23% too low for $n=3$ and 39% too low for $n=4$.

### High energy

Return to the screened potential at large $\varepsilon$. A deflection that is not small then requires an approach much closer than $a$, where $\varphi\approx1$ and the Coulomb result applies. More distant collisions have small angles, where the impulse result applies. Both agree with the scaled law to leading order, and between them they cover the range of impact parameters.

Since $f\to1/(2x)$, (13) implies that doubling a large $\varepsilon$ adds

$$\int_\varepsilon^{2\varepsilon}\frac{dx}{2x}=\tfrac12\ln2=0.3466$$

to $\varepsilon s_n$. Full orbits add 0.3549 between $\varepsilon=100$ and 200. The difference of about 2% is the departure from the leading result in this interval.

### Where one variable is not enough

At low $\varepsilon$ a large deflection already occurs in the screened outer part of the atom. The Coulomb argument is not available there, and neither is a straight path.

The cross section shows the failure directly. At $x=0.0095$ the scaled function is $f=0.1805$. Differentiating $\xi^2$ along full orbits gives 0.1805 at $\varepsilon=10$, where $\sin(\theta/2)=0.00095$. At $\varepsilon=0.01$ the same $x$ means $\sin(\theta/2)=0.95$, and the orbits give 0.2619. This is 45% above the scaled value. A function of $x$ alone cannot take both values.

The effect on the stopping power is smaller but visible. The table uses the universal screening function on both sides. Its last column is the error of the average relative to full orbits.

| $\varepsilon$ | average of $f$ | full orbits | error |
|---:|---:|---:|---:|
| 0.01 | 0.123 | 0.164 | −25% |
| 0.1 | 0.306 | 0.317 | −3.5% |
| 1 | 0.350 | 0.312 | +12% |
| 10 | 0.130 | 0.123 | +5.8% |
| 100 | 0.0244 | 0.0242 | +0.9% |

The error changes sign between $\varepsilon=0.1$ and 1. Good agreement near such a crossing does not establish the differential cross section, because errors at different $x$ can cancel in an integral. The error has a flat maximum of about 12% slightly above $\varepsilon=1$. It then falls towards high energy, as the high-energy argument leads one to expect.

### Mg ions of 100 keV entering GaN

Magnesium is the usual acceptor for p-type GaN, and implantation is one way to introduce it. The energy of 100 keV is chosen as an example. The calculation gives the loss at entry, before the ion has slowed. It treats the target as randomly placed Ga and N atoms and adds their contributions.

The screening length belonging to the universal function is

$$a=\frac{0.8854\,a_0}{Z_1^{0.23}+Z_2^{0.23}},$$

with $a_0$ the Bohr radius. For Mg on Ga, $Z_1=12$, $Z_2=31$, $M_1=24.305$ u and $M_2=69.723$ u. This gives $a=0.01179$ nm. With $e^2=1.440$ eV nm,

$$\varepsilon=\frac{0.01179\times10^5}{12\times31\times1.440}\times\frac{69.723}{94.028}=1.632 .$$

The largest transfer is $T_m=76.67$ keV, and $K=20.514$ eV nm². The average of $f$ up to $\varepsilon$ is 0.3095, so

$$S_n(\mathrm{Ga})=20.514\times0.3095=6.349\ \text{eV nm}^2 .$$

For N, $Z_2=7$ and $M_2=14.007$ u. Then $a=0.01405$ nm, $\varepsilon=4.246$ and $T_m=92.78$ keV. With $K=13.545$ eV nm² and an average of 0.2105, $S_n(\mathrm N)=2.85$ eV nm².

The direct integral of $T(b)\,2\pi b\,db$, with $T(b)$ from the scaled law, agrees with $K$ times the average within one part in $10^5$ for both atoms. Dividing that integral by $K$, multiplying by $\varepsilon$ and differentiating with respect to $\varepsilon$, as (14) prescribes, returns $f(\varepsilon)=0.2157$ for Ga and 0.1060 for N. These are the values obtained from $g$. Both lie below their averages, so by (15) the nuclear stopping falls with energy here. The logarithmic slopes are $0.2157/0.3095-1=-0.30$ and $0.1060/0.2105-1=-0.50$.

The wurtzite cell contains two formula units. Rough typical lattice constants, 0.319 and 0.519 nm, give a density of each species

$$N=\frac{2}{(\sqrt3/2)(0.319)^2(0.519)}=43.73\ \text{nm}^{-3}.$$

The nuclear loss per path length is $NS_n$ for each sublattice:

$$43.73\,(6.349+2.852)\approx402\ \text{eV/nm}=40.2\ \text{eV/Å}.$$

Gallium contributes 278 eV/nm and nitrogen 125 eV/nm.

### How far the model carries for this ion

Full orbits in the same potential give 362 eV/nm. The one-variable law is therefore 11% too high relative to that calculation. The universal potential is itself an average over many atom pairs. Hartree-Fock energies in an uncontracted double-zeta basis (cc-pVDZ) give a repulsion about 8% and 11% stronger for Mg-N at separations of 0.02 and 0.04 nm, and about 2% stronger for Mg-Ga at 0.02 nm. These figures come from a single basis, so their convergence with basis size is not established. The digits quoted for the stopping thus show the arithmetic, not the accuracy for the real material.

A different scattering function can be tried within the same law. A published fit for the Thomas-Fermi potential is

$$f(x)=\lambda x^{1/3}\left[1+(2\lambda x^{4/3})^{2/3}\right]^{-3/2},\qquad\lambda=1.309,$$

used with $a=0.8853\,a_0/(Z_1^{2/3}+Z_2^{2/3})^{1/2}$. It gives 404 eV/nm. Its closeness to 402 eV/nm does not confirm the one-variable law, since both results assume it.

Electrons also slow the ion. The Lindhard-Scharff model, taken here as an estimate without derivation, has

$$S_e=8\pi e^2a_0\,\frac{Z_1^{1/6}Z_1Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac v{v_0},$$

where $v$ is the ion speed in the laboratory and $v_0$ the Bohr speed. The ratio $v/v_0$ is 0.407. Adding both sublattices gives 490 eV/nm, or 1.22 times the nuclear loss. The model is smooth in $Z_1$, whereas measured electronic stopping oscillates with $Z_1$, so for a single ion species the estimate can be off by tens of percent. With this estimate the total is about 890 eV/nm. In this total, the error of the one-variable law amounts to about 5%.

Binding affects soft collisions most. By (13), the share of nuclear stopping from transfers below $T_d$ is

$$\frac{\int_0^{x_d}f\,dx}{\int_0^\varepsilon f\,dx},\qquad x_d=\varepsilon\sqrt{T_d/T_m},$$

for each target species. With a rough displacement threshold of 20 eV for both, the combined share is 1.3%. Higher thresholds, 45 eV for Ga and 110 eV for N, raise it to 2.9%. Nearly all the calculated nuclear loss thus comes from transfers above that threshold.

The classical treatment can be judged by the Bohr parameter $2Z_1Z_2v_0/v$, the Coulomb collision diameter divided by the reduced de Broglie wavelength. It is 1827 for Ga and 412 for N. Such values support classical orbits for close collisions. They do not by themselves settle the most distant ones.

A crystal breaks the assumption of random impact parameters. For motion near the $c$ axis, smear one Ga and one N atom per length $c$ into a continuous string. The integral that gave $g$ also gives its potential energy,

$$U(r)=\frac2c\sum_{j=\mathrm{Ga,N}}Z_1Z_je^2\sum_ic_iK_0(d_ir/a_j).$$

At angle $\psi$ to the string the transverse energy is $E\psi^2$. Between atoms spaced on average by $\delta=c/2$, the ion moves sideways by $\psi\delta$. The continuous string loses its meaning when this step becomes as large as the distance $r$ itself. Setting $r=\psi\delta$ and $E\psi^2=U(r)$ gives $r\approx0.02$ nm and $\psi\approx5^\circ$. This is an order-of-magnitude criterion, not a sharp edge.

For a real Mg implant, then, the 402 eV/nm is an estimate of the nuclear loss at entry in a random target, about 11% above the full-orbit value. It is neither the total loss nor a range. Treating it as the total would omit about 55% of the estimated 890 eV/nm. An ion steered along an open channel avoids close collisions and loses less energy to nuclei; that reduction is not calculated here. At this energy, a tilt well above 5° from the $c$ axis should reduce direct entry into $c$-axis channels. It does not exclude other axes, planes, or later scattering into a channel. The numerical output below gives the remaining intermediate values.

## Table of computed values

```
f(x) from universal potential, and 2x f(x):
  x=0.01: f=0.1846, 2xf=0.0037
  x=0.1: f=0.3914, 2xf=0.0783
  x=1: f=0.2816, 2xf=0.5632
  x=10: f=0.0486, 2xf=0.9714
eps: mean of f, full-orbit s_n, error of mean:
  0.01: 0.12291, 0.16390, -25.0 %
  0.1: 0.30635, 0.31735, -3.5 %
  1: 0.34968, 0.31183, +12.1 %
  10: 0.12973, 0.12261, +5.8 %
  100: 0.02440, 0.02419, +0.9 %
full eps*s_n gain, eps 100 to 200: 0.3549
half of ln 2: 0.3466
Coulomb orbit, 2x f at x=0.6, eps=0.7: 1.00000
orbit/impulse angle at eps=1000: 0.99981
x=0.0095: scaled f=0.1805
  orbit f at eps=10: 0.1805; at eps=0.01: 0.2619
inverse square: full s_n=0.7952, pi/4=0.7854
Mg energy: 100 keV; mass 24.305 u
GaN lattice a, c: 0.319, 0.519 nm (rough)
Ga density = N density: 43.73 per nm3
Ga: Z=31, M=69.723 u, a=0.01179 nm, eps=1.6321
  Tmax=76.67 keV, S_n unit=20.514 eV nm2
  mean f=0.3095, full s_n=0.2761
  f(eps)=0.2157, from derivative 0.2157
  S_n=6.349 eV nm2, nuclear loss 277.6 eV/nm
  smallest b kept: 0.00324 nm
  Bohr parameter 2 Z1 Z2 v0/v: 1827
N: Z=7, M=14.007 u, a=0.01405 nm, eps=4.2458
  Tmax=92.78 keV, S_n unit=13.545 eV nm2
  mean f=0.2105, full s_n=0.1925
  f(eps)=0.1060, from derivative 0.1060
  S_n=2.852 eV nm2, nuclear loss 124.7 eV/nm
  smallest b kept: 0.00161 nm
  Bohr parameter 2 Z1 Z2 v0/v: 412
GaN nuclear stopping, mean of f: 402.3 eV/nm
  the same: 40.23 eV/angstrom
  full orbits: 361.7 eV/nm
  error of one-variable law: +11.2 %
  Thomas-Fermi f instead: 403.6 eV/nm
ion speed / Bohr speed: 0.4073
electronic stopping estimate: 490.1 eV/nm
electronic / nuclear: 1.22
share from T < 20 eV: 1.26 %
string approach limit: 0.0223 nm
channelling angle estimate: 4.9 degrees
```
